**First-order intervalley scattering rate between spherical valleys**

When symmetry forbids the coupling between two valley minima at K and −K, the phonon scattering rate is proportional to (2E ± ħω)√(E ± ħω), with the upper sign for absorption. Here E is the electron energy above its valley minimum, ħω the phonon energy, m the valley mass, ρ the mass density, D1 the first-order coupling energy and N the Bose number. The program asserts that the formula agrees with an explicit golden-rule sum over a three-dimensional grid of final states; the largest relative gap is 4.7 × 10⁻⁴. It also asserts the phonon factors N and N + 1 from a diagonalized oscillator, and detailed balance between absorption and emission. On a model lattice it asserts that the mirror symmetry removes the zeroth-order vertex of the transverse phonon and that time reversal makes the linear vertex depend on k′ − k. For an electron of 50 meV at 300 K, with silicon's density and mean valley mass but an assumed phonon energy of 20 meV and D1 of 5 eV, the output gives 2.50 × 10¹⁰ s⁻¹ for absorption and 2.37 × 10¹⁰ s⁻¹ for emission. The effect of ellipsoidal masses depends on the direction of the vertex. With masses of 0.92 and 0.19 m0 and the same D1, the total rate is multiplied by 1.36 for an isotropic vertex, by 2.89 for a single vertex vector along the long axis of the valley, and by 0.60 for one across it.

## Numerical check

```python
"""
First-order intervalley phonon scattering between spherical valleys at K and -K.
Result under test, for a vertex that vanishes between the two valley minima:
  W = sqrt(2) m^(5/2) D1^2 n (2E + s*hbar*omega) sqrt(E + s*hbar*omega)
      / (pi rho omega hbar^5)
s = +1: phonon absorption, n = N;  s = -1: emission, n = N + 1 (N: Bose number).
E: electron energy above its valley minimum, m: valley mass, rho: mass density,
D1: first-order coupling energy. One final valley, spin conserved.
General linear vertex: a.k + b.k', with k and k' measured from their own minima.
All internal quantities are in cgs units (erg, g, cm, s).
"""
import numpy as np
from scipy import constants as const

hbar = const.hbar * 1e7
kB = const.k * 1e7
eV = const.e * 1e7
meV = 1e-3 * eV
m0 = const.m_e * 1e3

# Illustrative inputs of the worked example
mass_ratio = 0.32
mass = mass_ratio * m0
rho = 2.33
phonon = 20 * meV
omega = phonon / hbar
D1 = 5 * eV
T = 300.0
E0 = 50 * meV


def bose(frequency, temperature=T):
    return 1 / np.expm1(hbar * frequency / (kB * temperature))


def phonon_factor(sign, frequency=omega, temperature=T):
    return bose(frequency, temperature) + (1 - sign) / 2


def wavevector(energy):
    return np.sqrt(2 * mass * energy) / hbar


def rate(energy, sign, temperature=T):
    final = energy + sign * phonon
    if final <= 0:
        return 0.0
    return (np.sqrt(2) * mass**2.5 * D1**2
            * phonon_factor(sign, temperature=temperature)
            * (2 * energy + sign * phonon) * np.sqrt(final)
            / (np.pi * rho * omega * hbar**5))


# ---- Phonon amplitude: thermal oscillator diagonalized on a grid (hbar=M=omega=1)
h = 0.12
x = h * np.arange(-100, 101)
diff = np.arange(201)[:, None] - np.arange(201)[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0)**np.abs(diff) / safe**2) / h**2
levels, states = np.linalg.eigh(kinetic + np.diag(x**2 / 2))
position = states.T @ (x[:, None] * states)
beta = phonon / (kB * T)
number = 42
weights = np.exp(-beta * (levels[:number] - levels[0]))
weights /= weights.sum()
absorbed = sum(weights[n] * position[n - 1, n]**2 for n in range(1, number))
emitted = sum(weights[n] * position[n + 1, n]**2 for n in range(number))
assert abs(absorbed / (phonon_factor(1) / 2) - 1) < 1e-7
assert abs(emitted / (phonon_factor(-1) / 2) - 1) < 1e-7

# ---- Lattice model: valleys at (+-2pi/3, 0), hopping changed by bond stretching
L = 180
K = L // 3
step = 2 * np.pi / L
site_x, site_y = np.indices((L, L))
kx, ky = step * site_x, step * site_y
band = (6 * np.cos(kx) + 2 * np.cos(2 * kx) - 4 * np.cos(ky)
        - 2 * np.cos(kx) * np.cos(ky))
minima = np.argwhere(band < band.min() + 1e-9).tolist()
assert minima == [[K, 0], [L - K, 0]]


def plane_wave(ix, iy):
    return np.exp(1j * step * (ix * site_x + iy * site_y))


def vertex(kf, ki, polarization=1, diagonal=(0.5, 0.5), phase=0.0):
    """Matrix element from valley K (offset ki) to valley -K (offset kf)."""
    start = plane_wave(K + ki[0], ki[1]) / L
    final = plane_wave(-K + kf[0], kf[1]) / L
    wave = plane_wave(-2 * K + kf[0] - ki[0], kf[1] - ki[1])
    bonds = [(1, 0, 1.0, 0.0), (0, 1, 1.0, 0.0), (2, 0, 0.3, 0.0),
             (1, 1, diagonal[0], phase), (1, -1, diagonal[1], phase)]
    total = 0j
    for dx, dy, strength, angle in bonds:
        component = (dx, dy)[polarization] / np.hypot(dx, dy)
        if component == 0:
            continue

        def shifted(field):
            return np.roll(field, (-dx, -dy), axis=(0, 1))

        stretch = strength * component * (shifted(wave) - wave)
        hop = (np.exp(1j * angle) * shifted(final).conj() * start
               + np.exp(-1j * angle) * final.conj() * shifted(start))
        total += np.sum(stretch * hop)
    return total


def slopes(phase=0.0):
    zero = (0, 0)
    a, b = [], []
    for plus, minus in (((1, 0), (-1, 0)), ((0, 1), (0, -1))):
        a.append((vertex(zero, plus, phase=phase)
                  - vertex(zero, minus, phase=phase)) / (2 * step))
        b.append((vertex(plus, zero, phase=phase)
                  - vertex(minus, zero, phase=phase)) / (2 * step))
    return np.array(a), np.array(b)


M_forbidden = abs(vertex((0, 0), (0, 0)))
M_longitudinal = abs(vertex((0, 0), (0, 0), polarization=0))
M_no_mirror = abs(vertex((0, 0), (0, 0), diagonal=(0.7, 0.3)))
assert M_forbidden < 1e-10
assert M_longitudinal > 0.1 and M_no_mirror > 0.1
a_lat, b_lat = slopes()
assert np.allclose(a_lat, -b_lat, atol=1e-9)
assert abs(b_lat[0]) < 1e-9 and abs(b_lat[1]) > 0.1
for kf, ki in (((3, 2), (-1, 4)), ((-5, 1), (2, 3))):
    reverse = vertex((-ki[0], -ki[1]), (-kf[0], -kf[1]))
    assert abs(vertex(kf, ki) - reverse) < 1e-10
a_broken, b_broken = slopes(phase=0.5)
assert abs(abs(a_broken[1]) - abs(b_broken[1])) > 0.1

# Size of the terms beyond linear order, on a circle of lattice wavevectors
ring = [(i, j) for i in range(-5, 6) for j in range(-5, 6) if i * i + j * j == 25]
full = linear = 0.0
for ki in ring:
    for kf in ring:
        full += abs(vertex(kf, ki))**2
        linear += abs(b_lat[1] * step * (kf[1] - ki[1]))**2
vertex_ratio = full / linear

# ---- Golden rule: explicit sum over a 3D grid of final wavevectors
axis = np.linspace(-1.12, 1.12, 111)
grid_step = axis[1] - axis[0]
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing="ij")
radius2 = gx**2 + gy**2 + gz**2
keep = np.abs(radius2 - 1) < 0.24
shell = np.column_stack([gx[keep], gy[keep], gz[keep]])
width = 0.04  # Gaussian width of the energy delta, in units of the final energy
delta = (np.exp(-((radius2[keep] - 1) / width)**2 / 2)
         / (np.sqrt(2 * np.pi) * width))


def golden_rule(energy, sign, a, b, directions, velocity_loss=False):
    """Rows of a and b are the vertex vectors of the separate phonon modes."""
    final = energy + sign * phonon
    k_final = wavevector(final) * shell
    measure = delta / final * (wavevector(final) * grid_step / (2 * np.pi))**3
    total = 0.0
    for direction in directions:
        k_start = wavevector(energy) * np.asarray(direction)
        strength = ((k_final @ b.T + a @ k_start)**2).sum(axis=1)
        if velocity_loss:
            strength = strength * (1 - k_final @ k_start / (k_start @ k_start))
        total += measure @ strength
    amplitude2 = hbar * phonon_factor(sign) / (2 * rho * omega)
    return 2 * np.pi / hbar * amplitude2 * total / len(directions)


axes = np.eye(3)  # averages any quadratic form over the sphere exactly
oblique = [np.array([1.0, 2.0, 2.0]) / 3]
isotropic = D1 * np.eye(3)
worst = 0.0
for energy_meV in (5, 25, 50, 100):
    for sign in (1, -1):
        energy = energy_meV * meV
        if energy + sign * phonon > 0:
            direct = golden_rule(energy, sign, -isotropic, isotropic, oblique)
            worst = max(worst, abs(direct / rate(energy, sign) - 1))
# The finite Gaussian width shifts the sum by at most about 6e-4.
assert worst < 2e-3

single = D1 * np.array([[1.0, -0.8, 1.3]])
single *= np.sqrt(3) * D1 / np.linalg.norm(single)
unequal_a = D1 * np.array([[1.0, 2.0, 0.0]])
unequal_b = D1 * np.array([[0.0, 3.0, 4.0]])
loss = {}
for sign in (1, -1):
    final = E0 + sign * phonon
    direct = golden_rule(E0, sign, -single, single, axes)
    assert abs(direct / rate(E0, sign) - 1) < 2e-3
    direct = golden_rule(E0, sign, unequal_a, unequal_b, axes)
    kinetic_factor = (np.sum(unequal_a**2) * E0 + np.sum(unequal_b**2) * final) / 3
    expected = rate(E0, sign) * kinetic_factor / (D1**2 * (E0 + final))
    assert abs(direct / expected - 1) < 2e-3
    assert abs(direct / (rate(E0, sign) * np.sum(unequal_b**2) / (3 * D1**2)) - 1) > 0.05
    loss[sign] = rate(E0, sign) * (1 + 2 * final / (3 * (E0 + final)))
    direct = golden_rule(E0, sign, -isotropic, isotropic, oblique, True)
    assert abs(direct / loss[sign] - 1) < 2e-3

# Detailed balance between E and E + hbar*omega
up = np.sqrt(E0) * rate(E0, 1)
down = np.sqrt(E0 + phonon) * rate(E0 + phonon, -1) * np.exp(-beta)
assert abs(up / down - 1) < 1e-10

# ---- Effects left out of the model, for the numbers of the example
total_rate = rate(E0, 1) + rate(E0, -1)
m_long, m_trans = 0.92, 0.19
mass_scale = np.array([m_long, m_trans, m_trans]) / mass_ratio
ellipsoid_vertex = D1 * np.diag(np.sqrt(mass_scale))
ellipsoid = np.sqrt(np.prod(mass_scale)) * sum(
    golden_rule(E0, s, -ellipsoid_vertex, ellipsoid_vertex, axes) for s in (1, -1))

alpha = 0.5 / eV
nonparabolic = 0.0
for s in (1, -1):
    final = E0 + s * phonon
    g_start, g_final = E0 * (1 + alpha * E0), final * (1 + alpha * final)
    nonparabolic += (rate(E0, s) * (g_start + g_final) * np.sqrt(g_final)
                     * (1 + 2 * alpha * final) / ((E0 + final) * np.sqrt(final)))


def dispersive_rate(slope):
    """Frequency omega + slope*q_x; the final energy surface is a shifted sphere."""
    nodes, node_weights = np.polynomial.legendre.leggauss(32)
    cos_start, cos_final = np.meshgrid(nodes, nodes, indexing="ij")
    average = np.outer(node_weights, node_weights) / 4
    k = wavevector(E0)
    k_x = k * cos_start
    shift = mass * slope / hbar
    result = 0.0
    for s in (1, -1):
        surface = E0 + s * phonon - s * hbar * slope * k_x + mass * slope**2 / 2
        p = wavevector(surface)
        p_x = p * cos_final
        kf_x = p_x + s * shift
        kf2 = p**2 + 2 * s * p_x * shift + shift**2
        q2 = k**2 + kf2 - 2 * k_x * kf_x
        local = omega + slope * (kf_x - k_x)
        integrand = (np.pi * D1**2 * phonon_factor(s, local) / (rho * local)
                     * q2 * mass * p / (2 * np.pi**2 * hbar**2))
        result += np.sum(average * integrand)
    return result


assert abs(dispersive_rate(0.0) / total_rate - 1) < 1e-10
sound_slope = 8e5
dispersive = dispersive_rate(sound_slope)
density = 1e17
band_states = 6 * 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
occupation = density / band_states * np.exp(-(E0 - phonon) / (kB * T))
other_rate = 5e12
hot = rate(E0, 1, 400.0) + rate(E0, -1, 400.0)

# ---- Output
print("INPUTS (illustrative values)")
print(f"valley mass: {mass_ratio:.2f} m0; density: {rho:.2f} g/cm3")
print(f"phonon energy: {phonon/meV:.1f} meV; D1: {D1/eV:.1f} eV")
print(f"electron energy: {E0/meV:.1f} meV; temperature: {T:.0f} K")
print("LATTICE MODEL (dimensionless)")
print(f"transverse vertex between minima: {M_forbidden:.1e}")
print(f"longitudinal vertex between minima: {M_longitudinal:.4f}")
print(f"transverse vertex, mirror broken: {M_no_mirror:.4f}")
print(f"slopes Im a_y, Im b_y: {a_lat[1].imag:.4f}, {b_lat[1].imag:.4f}")
print(f"same, time reversal broken: {a_broken[1].imag:.4f}, {b_broken[1].imag:.4f}")
print("WORKED EXAMPLE")
print(f"Bose number N: {bose(omega):.4f}")
print(f"initial wavevector: {wavevector(E0)*1e-7:.4f} 1/nm")
for s, name in ((1, "absorption"), (-1, "emission")):
    final = E0 + s * phonon
    q_rms = np.sqrt(wavevector(E0)**2 + wavevector(final)**2)
    print(f"{name}: final energy {final/meV:.1f} meV")
    print(f"{name}: final wavevector {wavevector(final)*1e-7:.4f} 1/nm")
    print(f"{name}: 2E +- hbar omega = {(E0+final)/meV:.1f} meV")
    print(f"{name}: rms q {q_rms*1e-7:.4f} 1/nm")
    print(f"{name}: D1 * rms q {D1*q_rms/eV:.3e} eV/cm")
    print(f"{name}: rate {rate(E0, s):.4e} 1/s")
    print(f"{name}: velocity-loss rate {loss[s]:.4e} 1/s")
print(f"total rate: {total_rate:.4e} 1/s; mean time: {1e12/total_rate:.2f} ps")
print("RATES AGAINST ENERGY: E (meV), absorption (1/s), emission (1/s)")
for energy_meV in (0, 10, 25, 50, 100):
    energy = energy_meV * meV
    print(f"{energy_meV:4d}  {rate(energy, 1):.4e}  {rate(energy, -1):.4e}")
print(f"largest relative gap, grid sum against formula: {worst:.1e}")
print("NEGLECTED EFFECTS (ratios are to the total rate of the model)")
print(f"isotropic vertex, ellipsoid masses {m_long:.2f}, {m_trans:.2f} m0: ratio {ellipsoid/total_rate:.3f}")
print(f"nonparabolicity {alpha*eV:.1f} 1/eV: ratio {nonparabolic/total_rate:.3f}")
print(f"spherical valleys, phonon slope {sound_slope:.1e} cm/s: ratio {dispersive/total_rate:.3f}")
print(f"lattice-model wavevector times spacing: {5*step:.4f}")
print(f"lattice-model squared vertex, full/linear: {vertex_ratio:.4f}")
print(f"final occupation (emission) at {density:.0e} 1/cm3: {occupation:.2e}")
print(f"broadening at other rate {other_rate:.0e} 1/s: {hbar*other_rate/meV:.2f} meV")
print(f"temperature 400 K: ratio {hot/total_rate:.3f}")
print("all tests passed")
```

Printed output:

```
INPUTS (illustrative values)
valley mass: 0.32 m0; density: 2.33 g/cm3
phonon energy: 20.0 meV; D1: 5.0 eV
electron energy: 50.0 meV; temperature: 300 K
LATTICE MODEL (dimensionless)
transverse vertex between minima: 0.0e+00
longitudinal vertex between minima: 4.8744
transverse vertex, mirror broken: 0.9798
slopes Im a_y, Im b_y: -1.2926, 1.2926
same, time reversal broken: -1.9662, 0.7921
WORKED EXAMPLE
Bose number N: 0.8564
initial wavevector: 0.6480 1/nm
absorption: final energy 70.0 meV
absorption: final wavevector 0.7668 1/nm
absorption: 2E +- hbar omega = 120.0 meV
absorption: rms q 1.0039 1/nm
absorption: D1 * rms q 5.020e+07 eV/cm
absorption: rate 2.5027e+10 1/s
absorption: velocity-loss rate 3.4760e+10 1/s
emission: final energy 30.0 meV
emission: final wavevector 0.5020 1/nm
emission: 2E +- hbar omega = 80.0 meV
emission: rms q 0.8197 1/nm
emission: D1 * rms q 4.099e+07 eV/cm
emission: rate 2.3677e+10 1/s
emission: velocity-loss rate 2.9596e+10 1/s
total rate: 4.8704e+10 1/s; mean time: 20.53 ps
RATES AGAINST ENERGY: E (meV), absorption (1/s), emission (1/s)
   0  2.2296e+09  0.0000e+00
  10  5.4614e+09  0.0000e+00
  25  1.1705e+10  3.6247e+09
  50  2.5027e+10  2.3677e+10
 100  6.0075e+10  8.6993e+10
largest relative gap, grid sum against formula: 4.7e-04
NEGLECTED EFFECTS (ratios are to the total rate of the model)
isotropic vertex, ellipsoid masses 0.92, 0.19 m0: ratio 1.364
nonparabolicity 0.5 1/eV: ratio 1.092
spherical valleys, phonon slope 8.0e+05 cm/s: ratio 1.093
lattice-model wavevector times spacing: 0.1745
lattice-model squared vertex, full/linear: 1.0068
final occupation (emission) at 1e+17 1/cm3: 1.15e-03
broadening at other rate 5e+12 1/s: 3.29 meV
temperature 400 K: ratio 1.358
all tests passed
```
